# Why overlapping augmentation spheres shift the dimer energy in one dimension: a numerical check

```python
"""Overlap error of an ultrasoft pseudopotential for a one-dimensional dimer.

Result under test: with additive atomic corrections the dimer energy is exact
while the augmentation spheres do not overlap (reference energy = dimer energy).
For a small overlap s = 2 rc - R the bonding energy is too high by
    c^2 J^2 s^(2p-1) / ((2p-1)! <psi|psi>),
although the orbital is still an exact partial-wave sum in each sphere.

Symbols (Hartree atomic units): LAM strength of each delta well, R distance,
rc sphere half-width, kappa decay constant with E = -kappa^2/2, phi even
partial wave with phi(0)=1, phit its smooth polynomial partner matched in
derivatives 0..p-1, J jump of derivative p at rc, c amplitude of phi in the
orbital, chi = (E-T) phit, B = <phit|chi>, beta = chi/B projector,
q augmentation norm, D = B + E q nonlocal strength.
"""
import numpy as np
from math import factorial, log2, log
from numpy.polynomial import Polynomial
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LAM = 1.0
RC = 1.5
NODES, WEIGHTS = np.polynomial.legendre.leggauss(24)


def integrate(f, a, b):
    """Gauss-Legendre integral; the limits may be arrays."""
    a, b = np.broadcast_arrays(np.asarray(a, float), np.asarray(b, float))
    half = (b - a) / 2
    x = np.expand_dims((a + b) / 2, -1) + np.expand_dims(half, -1) * NODES
    return half * (f(x) @ WEIGHTS)


def root(f, a, b):
    return brentq(f, a, b, xtol=1e-15, rtol=1e-14)


class PseudoAtom:
    def __init__(self, kappa, rc=RC, p=3):
        self.kappa, self.rc, self.p = kappa, rc, p
        self.energy = -kappa**2 / 2
        powers = [Polynomial([0] * (2 * j) + [1]) for j in range(p)]
        matrix = [[(f.deriv(m) if m else f)(rc) for f in powers]
                  for m in range(p)]
        target = [self.phi_derivative(m) for m in range(p)]
        coef = np.linalg.solve(np.array(matrix), np.array(target))
        self.phit = sum((a * f for a, f in zip(coef, powers)), Polynomial([0]))
        self.chi = self.energy * self.phit + 0.5 * self.phit.deriv(2)
        self.B = 2 * integrate(lambda x: self.phit(x) * self.chi(x), 0, rc)
        self.q = 2 * integrate(self.charge, 0, rc)
        self.D = self.B + self.energy * self.q
        self.beta = self.chi / float(self.B)
        self.jump = self.phi_derivative(p) - self.phit.deriv(p)(rc)

    def phi(self, x):
        k = self.kappa
        return np.cosh(k * x) - LAM / k * np.sinh(k * np.abs(x))

    def phi_derivative(self, m):
        k, y = self.kappa, self.kappa * self.rc
        pair = (np.cosh(y), np.sinh(y))
        return k**m * (pair[m % 2] - LAM / k * pair[1 - m % 2])

    def charge(self, x):
        return self.phi(x)**2 - self.phit(x)**2

    def propagated(self, z, k):
        """Free resolvent at energy -k^2/2 applied to beta, at point z."""
        z = np.asarray(z, float)
        split = np.clip(z, -self.rc, self.rc)

        def f(y):
            return self.beta(y) * np.exp(-k * np.abs(z[..., None] - y)) / k
        return integrate(f, -self.rc, split) + integrate(f, split, self.rc)

    def coupling(self, distance, k):
        """Resolvent between the projectors of two atoms."""
        cut = np.clip(distance - self.rc, -self.rc, self.rc)

        def f(x):
            return self.beta(x) * self.propagated(x - distance, k)
        return integrate(f, -self.rc, cut) + integrate(f, cut, self.rc)


def exact_kappa(R, sign=1):
    low, high = (LAM, 2 * LAM) if sign > 0 else (0.3, LAM)
    return root(lambda k: k - LAM * (1 + sign * np.exp(-k * R)), low, high)


def pseudo_energy(atom, R, sign=1):
    def secular(k):
        green = atom.coupling(0.0, k) + sign * atom.coupling(R, k)
        return 1 + (atom.D + k * k / 2 * atom.q) * green
    return -root(secular, 0.3, np.sqrt(-2 * atom.D / atom.q))**2 / 2


def orbital_norm(k, R, sign=1):
    return 2 * (1 / k + sign * np.exp(-k * R) * (R + 1 / k))


def cross_integral(atom, R):
    """Source chi of one atom times the correction phi-phit of the other."""
    return integrate(lambda x: atom.chi(x) * (atom.phi(R - x)
                     - atom.phit(R - x)), R - atom.rc, atom.rc)


def first_order(atom, R, sign=1):
    c = atom.kappa / LAM
    return (-sign * 2 * c**2 * cross_integral(atom, R)
            / orbital_norm(atom.kappa, R, sign))


def edge_law(atom, R):
    n = 2 * atom.p - 1
    return ((atom.kappa / LAM * atom.jump)**2 * (2 * atom.rc - R)**n
            / factorial(n) / orbital_norm(atom.kappa, R))


def regenerated_error(R, rc=RC, p=3, sign=1):
    atom = PseudoAtom(exact_kappa(R, sign), rc, p)
    return pseudo_energy(atom, R, sign) - atom.energy, atom


# Exact dimer energy against a finite-difference Hamiltonian.
R0, h = 2.4, 0.01
grid = np.arange(-1200, 1201)
diagonal = np.full(grid.size, 1 / h**2)
diagonal[np.abs(grid) == round(R0 / 2 / h)] -= LAM / h
fd_energy = eigh_tridiagonal(diagonal, np.full(grid.size - 1, -0.5 / h**2),
                             select="i", select_range=(0, 0))[0][0]
k0 = exact_kappa(R0)
assert abs(fd_energy + k0**2 / 2) < 1e-4  # finite-difference error is O(h^2)


# Pseudo energy against diagonalization in even cosines; no ghost state.
def cosine_levels(atom, R, box=14.0, size=300):
    k = (np.arange(size) + 0.5) * np.pi / box
    t, w = np.polynomial.legendre.leggauss(200)
    x = atom.rc * t
    b = (np.cos(np.outer(k, x)) @ (w * atom.beta(x))) * atom.rc
    b *= np.cos(k * R / 2) / np.sqrt(box)
    ham = np.diag(k**2 / 2) + 2 * atom.D * np.outer(b, b)
    return eigh(ham, np.eye(size) + 2 * atom.q * np.outer(b, b),
                eigvals_only=True)


basis_gap = 0.0
for R in (1.6, 2.4, 3.5):
    atom = PseudoAtom(exact_kappa(R))
    levels = cosine_levels(atom, R)
    basis_gap = max(basis_gap, abs(levels[0] - pseudo_energy(atom, R)))
    assert np.sum(levels < 0) == 1
assert basis_gap < 1e-7  # finite basis and box


# Is the orbital a sum of the atom's own partial waves inside its sphere?
def partial_wave_misfit(R):
    k = exact_kappa(R)
    x = np.linspace(-RC, RC, 301)
    psi = np.exp(-k * np.abs(x)) + np.exp(-k * np.abs(x - R))
    waves = np.column_stack([np.cosh(k * x) - LAM / k * np.sinh(k * np.abs(x)),
                             np.sinh(k * x)])
    fit = np.linalg.lstsq(waves, psi, rcond=None)[0]
    return np.max(np.abs(waves @ fit - psi)), fit[0]


misfit_overlap, amplitude = partial_wave_misfit(R0)
misfit_inside, _ = partial_wave_misfit(1.2)
assert misfit_overlap < 1e-11 and misfit_inside > 1e-3
assert abs(amplitude - k0 / LAM) < 1e-10

# No overlap: exact energy.
separate = max(abs(regenerated_error(R)[0]) for R in (3.0, 3.5, 5.0))
assert separate < 1e-12

# Energy error against overlap, with regenerated and fixed pseudopotentials.
fixed = PseudoAtom(LAM)
table = []
for R in (3.5, 3.0, 2.8, 2.6, 2.4, 2.2, 2.0, 1.8, 1.6):
    error, atom = regenerated_error(R)
    s = 2 * RC - R
    estimate = first_order(atom, R) if s > 1e-9 else 0.0
    if 1e-9 < s < 1.01:
        assert abs(estimate / error - 1) < (0.01 if s < 0.61 else 0.10)
        assert error > table[-1][3]
    table.append((R, s, atom.energy, error, estimate,
                  pseudo_energy(fixed, R) - atom.energy))

# Power law and prefactor for two degrees of edge smoothness.
slopes, law_ratios = {}, {}
for p in (3, 4):
    wide, _ = regenerated_error(2.8, p=p)
    narrow, atom = regenerated_error(2.9, p=p)
    slopes[p] = log2(wide / narrow)
    law_ratios[p] = narrow / edge_law(atom, 2.9)
    assert abs(slopes[p] - (2 * p - 1)) < 0.15  # next power of s remains
    assert abs(law_ratios[p] - 1) < 0.08

# Antibonding level moves down; smaller spheres remove the error.
anti_error, anti_atom = regenerated_error(R0, sign=-1)
assert anti_error < 0
assert abs(first_order(anti_atom, R0, -1) / anti_error - 1) < 0.05
bond_error, bond_atom = regenerated_error(R0)
small_error, _ = regenerated_error(R0, rc=1.2)
assert abs(small_error) < 1e-12 < bond_error

# Foreign delta potential g inside the sphere of one atom: no overlap at all.
X0 = 0.5


def foreign_error(g, augmented):
    def true_secular(k):
        return ((1 - LAM / k) * (1 + g / k)
                + LAM * g * np.exp(-2 * k * X0) / k**2)

    def pseudo_secular(k):
        strength = fixed.D + k * k / 2 * fixed.q
        if augmented:
            strength += g * fixed.charge(X0)
        u = fixed.propagated(X0, k)
        return ((1 + strength * fixed.coupling(0.0, k)) * (1 + g / k)
                - strength * g * u**2)
    return (root(true_secular, 0.7, 1.3)**2
            - root(pseudo_secular, 0.7, 1.3)**2) / 2


foreign = {a: (foreign_error(0.02, a), foreign_error(0.01, a))
           for a in (True, False)}
order = {a: log2(abs(e[0] / e[1])) for a, e in foreign.items()}
assert abs(order[True] - 2) < 0.2 and abs(order[False] - 1) < 0.1

# Fixed pseudopotential without overlap: error quadratic in the energy shift.
shift, base = [], []
for R in (5.0, 6.0):
    E = -exact_kappa(R)**2 / 2
    shift.append(E - fixed.energy)
    base.append(pseudo_energy(fixed, R) - E)
base_order = log(abs(base[0] / base[1])) / log(shift[0] / shift[1])
assert abs(base_order - 2) < 0.2

print(f"well strength {LAM:.1f} hartree bohr; rc {RC:.1f} bohr; p = 3")
print(f"atomic energy {fixed.energy:.6f} hartree")
print("R, s in bohr; energies in hartree; errors = pseudo minus exact")
print("R    s     exact E    regenerated  first-order  fixed")
for R, s, E, error, estimate, fix in table:
    print(f"{R:.1f} {s:5.1f} {E:10.6f} {error:12.3e} {estimate:12.3e}"
          f" {fix:11.3e}")
print(f"largest error without overlap {separate:.1e} hartree")
print(f"Worked case R = {R0:.1f} bohr:")
print(f"kappa {k0:.6f} 1/bohr; amplitude c {k0 / LAM:.6f}")
print(f"exact E {-k0**2 / 2:.6f}, finite-difference {fd_energy:.6f} hartree")
print(f"phit(0) {bond_atom.phit(0.0):.6f} (phi(0) = 1)")
print(f"B {bond_atom.B:.6f} hartree bohr; q {bond_atom.q:.6f} bohr")
print(f"D {bond_atom.D:.6f} hartree bohr")
print(f"third-derivative jump J {bond_atom.jump:.6f} bohr^-3")
print(f"orbital norm {orbital_norm(k0, R0):.6f} bohr")
print(f"cross integral I {cross_integral(bond_atom, R0):.4e} hartree bohr")
print(f"first-order error {first_order(bond_atom, R0):.4e} hartree")
print(f"edge-law error {edge_law(bond_atom, R0):.4e} hartree")
print(f"actual bonding error {bond_error:.4e} hartree"
      f" = {bond_error * HARTREE_EV * 1000:.3f} meV")
print(f"antibonding error {anti_error:.4e} hartree")
print(f"bonding error with rc = 1.2 bohr {small_error:.1e} hartree")
print(f"partial-wave misfit, R = 2.4 bohr: {misfit_overlap:.1e}")
print(f"partial-wave misfit, R = 1.2 bohr: {misfit_inside:.4f}")
for p in (3, 4):
    print(f"p={p}: power between s=0.1 and 0.2 bohr {slopes[p]:.3f};"
          f" error/edge law at 0.1 bohr {law_ratios[p]:.4f}")
print(f"Foreign potential at x0 = {X0:.1f} bohr, g = 0.02, 0.01 hartree bohr:")
for a, name in ((True, "with gQ"), (False, "without gQ")):
    print(f"{name}: errors {foreign[a][0]:.3e}, {foreign[a][1]:.3e} hartree;"
          f" order {order[a]:.3f}")
print(f"fixed, R = 5, 6 bohr: errors {base[0]:.3e}, {base[1]:.3e} hartree")
print(f"energy shifts {shift[0]:.3e}, {shift[1]:.3e} hartree;"
      f" order {base_order:.3f}")
print(f"cosine-basis check: largest difference {basis_gap:.1e} hartree")
print("done: every assertion held")
```

Output:

```
well strength 1.0 hartree bohr; rc 1.5 bohr; p = 3
atomic energy -0.500000 hartree
R, s in bohr; energies in hartree; errors = pseudo minus exact
R    s     exact E    regenerated  first-order  fixed
3.5  -0.5  -0.527809    2.220e-16    0.000e+00   3.274e-04
3.0   0.0  -0.544627    5.551e-16    0.000e+00   8.452e-04
2.8   0.2  -0.553875    1.075e-06    1.075e-06   1.238e-03
2.6   0.4  -0.565032    3.345e-05    3.345e-05   1.847e-03
2.4   0.6  -0.578517    2.470e-04    2.470e-04   2.913e-03
2.2   0.8  -0.594868    1.013e-03    1.013e-03   4.932e-03
2.0   1.0  -0.614783    3.012e-03    3.014e-03   8.753e-03
1.8   1.2  -0.639192    7.321e-03    7.333e-03   1.566e-02
1.6   1.4  -0.669369    1.551e-02    1.556e-02   2.746e-02
largest error without overlap 5.6e-16 hartree
Worked case R = 2.4 bohr:
kappa 1.075655 1/bohr; amplitude c 1.075655
exact E -0.578517, finite-difference -0.578504 hartree
phit(0) 0.504499 (phi(0) = 1)
B -0.364992 hartree bohr; q 0.467681 bohr
D -0.635553 hartree bohr
third-derivative jump J -0.895175 bohr^-3
orbital norm 2.363144 bohr
cross integral I -2.5221e-04 hartree bohr
first-order error 2.4697e-04 hartree
edge-law error 2.5424e-04 hartree
actual bonding error 2.4696e-04 hartree = 6.720 meV
antibonding error -3.5673e-04 hartree
bonding error with rc = 1.2 bohr -1.4e-15 hartree
partial-wave misfit, R = 2.4 bohr: 4.0e-15
partial-wave misfit, R = 1.2 bohr: 0.5690
p=3: power between s=0.1 and 0.2 bohr 4.980; error/edge law at 0.1 bohr 0.9938
p=4: power between s=0.1 and 0.2 bohr 6.934; error/edge law at 0.1 bohr 0.9578
Foreign potential at x0 = 0.5 bohr, g = 0.02, 0.01 hartree bohr:
with gQ: errors 2.633e-05, 6.608e-06 hartree; order 1.995
without gQ: errors -3.196e-03, -1.605e-03 hartree; order 0.993
fixed, R = 5, 6 bohr: errors 1.839e-05, 2.591e-06 hartree
energy shifts -6.543e-03, -2.446e-03 hartree; order 1.991
cosine-basis check: largest difference 4.8e-11 hartree
done: every assertion held
```
